# Counting the Levels of an Electron Configuration from Its Determinants: a program that tests the result

```python
"""
Result under test: the number of levels (multiplets of total angular momentum J)
of an electron configuration equals the number of its determinants with
M_J = 0 (even electron number) or M_J = 1/2 (odd electron number).
For d^3, d^4, d^5 the number is 19, 34, 37.

Symbols: l, m = orbital quantum numbers; s = +1 or -1 is twice the spin
projection; two_m = 2*M_J; F2, F4 = Slater integrals; zeta = spin-orbit
parameter in the one-electron operator zeta * l.s. Energies are in eV.
Levels are found by diagonalizing J^2 and, separately, a Hamiltonian;
the determinant numbers are found by explicit enumeration.
"""
from collections import Counter
from itertools import combinations, product
import numpy as np
from sympy.physics.wigner import gaunt


def build_space(config):
    """Spin orbitals (shell, l, m, s) and determinants of a configuration."""
    orbitals, choices = [], []
    for shell, (l, occupation) in enumerate(config):
        start = len(orbitals)
        orbitals += [(shell, l, m, s) for m in range(-l, l + 1) for s in (1, -1)]
        choices.append(list(combinations(range(start, len(orbitals)), occupation)))
    dets = [tuple(sum(parts, ())) for parts in product(*choices)]
    return orbitals, dets


def lift(one_body, dets):
    """Matrix of a sum of one-electron operators between determinants."""
    index = {det: i for i, det in enumerate(dets)}
    targets = [np.nonzero(one_body[:, q])[0] for q in range(len(one_body))]
    result = np.zeros((len(dets), len(dets)))
    for column, det in enumerate(dets):
        for place, q in enumerate(det):
            rest = det[:place] + det[place + 1:]
            for p in targets[q]:
                if p in rest:
                    continue
                before = sum(r < p for r in rest)
                new = rest[:before] + (int(p),) + rest[before:]
                result[index[new], column] += (-1) ** (place + before) * one_body[p, q]
    return result


def ladder_matrices(orbitals):
    """One-electron raising operators l+ and s+."""
    size = len(orbitals)
    l_plus, s_plus = np.zeros((size, size)), np.zeros((size, size))
    for q, (shell, l, m, s) in enumerate(orbitals):
        for p, other in enumerate(orbitals):
            if other == (shell, l, m + 1, s):
                l_plus[p, q] = np.sqrt(l * (l + 1) - m * (m + 1))
            if other == (shell, l, m, s + 2):
                s_plus[p, q] = 1.0
    return l_plus, s_plus


def squared_momentum(plus_one, z_one, dets):
    """Square of an angular momentum from its raising and z operators."""
    plus = lift(plus_one, dets)
    z = lift(np.diag(z_one), dets)
    return plus.T @ plus + z @ z + z


def angular_operators(orbitals, dets):
    l_plus, s_plus = ladder_matrices(orbitals)
    lz = np.array([o[2] for o in orbitals], float)
    sz = np.array([o[3] / 2 for o in orbitals])
    return (squared_momentum(l_plus + s_plus, lz + sz, dets),
            squared_momentum(l_plus, lz, dets),
            squared_momentum(s_plus, sz, dets))


def count_by_projection(orbitals, dets):
    return Counter(sum(2 * orbitals[i][2] + orbitals[i][3] for i in det)
                   for det in dets)


def multiplets_from_j2(j2):
    """Number of multiplets for each 2J, from the eigenvalues of J^2."""
    raw = np.sqrt(1 + 4 * np.clip(np.linalg.eigvalsh(j2), 0, None)) - 1
    two_j = np.rint(raw).astype(int)
    assert np.max(np.abs(raw - two_j)) < 1e-8
    states = Counter(two_j.tolist())
    assert all(n % (tj + 1) == 0 for tj, n in states.items())
    return {tj: n // (tj + 1) for tj, n in states.items()}


def multiplets_from_counts(counts):
    result = {tm: n - counts[tm + 2] for tm, n in counts.items() if tm >= 0}
    return {tj: n for tj, n in result.items() if n}


def energy_groups(energies, tolerance=1e-7):
    cuts = np.nonzero(np.diff(energies) > tolerance)[0] + 1
    return np.split(np.arange(len(energies)), cuts)


# General configurations: J^2 spectrum against the determinant count
examples = {
    "s p": [(0, 1), (1, 1)], "p^2": [(1, 2)], "p^3": [(1, 3)],
    "p p' (two shells)": [(1, 1), (1, 1)], "p d": [(1, 1), (2, 1)],
    "d^2 s p": [(2, 2), (0, 1), (1, 1)], "f^3": [(3, 3)], "d^10": [(2, 10)],
}
print("Configuration: determinants, levels (from J^2)")
for name, config in examples.items():
    orbitals, dets = build_space(config)
    counts = count_by_projection(orbitals, dets)
    found = multiplets_from_j2(angular_operators(orbitals, dets)[0])
    assert sum(found.values()) == counts[len(dets[0]) % 2]
    assert found == multiplets_from_counts(counts)
    print(f"  {name}: {len(dets)}, {sum(found.values())}")

# Number of k-element subsets of the five d orbitals with a given sum of m
subset_counts = [Counter(sum(c) for c in combinations(range(-2, 3), k))
                 for k in range(6)]
print("Same-spin d electrons: subsets with M_L = -3,...,3")
for k, table in enumerate(subset_counts):
    assert table == subset_counts[5 - k]
    print(f"  k={k}:", *[table[m] for m in range(-3, 4)])

# Model d shell with Coulomb repulsion and spin-orbit coupling
F2, F4, zeta = 10.0, 6.5, 0.1
print(f"Model: F2 = {F2} eV, F4 = {F4} eV, zeta = {zeta} eV")
d_orbitals, _ = build_space([(2, 1)])
l_plus, s_plus = ladder_matrices(d_orbitals)
spin_orbit = np.diag([o[2] * o[3] / 2 for o in d_orbitals])
spin_orbit = spin_orbit + (l_plus @ s_plus.T + l_plus.T @ s_plus) / 2

multipoles = []
for k, slater in ((2, F2), (4, F4)):
    for q in range(-k, k + 1):
        matrix = np.zeros((10, 10))
        for a, (_, _, ma, sa) in enumerate(d_orbitals):
            for b, (_, _, mb, sb) in enumerate(d_orbitals):
                if sa == sb and ma - mb == q:
                    integral = float(gaunt(2, k, 2, -ma, q, mb))
                    matrix[a, b] = ((-1) ** ma * integral
                                    * np.sqrt(4 * np.pi / (2 * k + 1)))
        multipoles.append((slater, matrix))


def coulomb_matrix(dets):
    """Pair repulsion: product of total multipoles minus self terms, halved."""
    result = np.zeros((len(dets), len(dets)))
    for slater, matrix in multipoles:
        total = lift(matrix, dets)
        result += slater / 2 * (total.T @ total - lift(matrix.T @ matrix, dets))
    return result


expected = {3: 19, 4: 34, 5: 37}
for w in (3, 4, 5):
    orbitals, dets = build_space([(2, w)])
    counts = count_by_projection(orbitals, dets)
    two_m = w % 2
    j2, l2, s2 = angular_operators(orbitals, dets)
    by_j = multiplets_from_j2(j2)
    coulomb = coulomb_matrix(dets)
    hamiltonian = coulomb + zeta * lift(spin_orbit, dets)
    assert np.max(np.abs(hamiltonian @ j2 - j2 @ hamiltonian)) < 1e-9
    for square in (l2, s2):
        assert np.max(np.abs(coulomb @ square - square @ coulomb)) < 1e-9

    energies, vectors = np.linalg.eigh(hamiltonian)
    groups = energy_groups(energies)
    for group in groups:
        j = (len(group) - 1) / 2
        block = vectors[:, group].T @ j2 @ vectors[:, group]
        assert np.allclose(block, j * (j + 1) * np.eye(len(group)), atol=1e-5)
    assert Counter(len(g) - 1 for g in groups) == Counter(by_j)
    assert by_j == multiplets_from_counts(counts)

    parts = []
    for up in range(w, -1, -1):
        if up > 5 or w - up > 5:
            continue
        m_l = (two_m - (2 * up - w)) // 2
        parts.append(sum(n * subset_counts[w - up][m_l - m]
                         for m, n in subset_counts[up].items()))
    assert sum(parts) == counts[two_m] == len(groups) == expected[w]

    print(f"d^{w}: {len(dets)} determinants")
    print(f"  with M_J = {two_m / 2}: {counts[two_m]}")
    print("  parts, M_S falling:", *parts)
    print(f"  distinct energies: {len(groups)}")
    print("  levels by J:", ", ".join(f"{tj / 2:g}:{by_j[tj]}"
                                      for tj in sorted(by_j)))
    gap = min(energies[b[0]] - energies[a[-1]] for a, b in zip(groups, groups[1:]))
    print(f"  smallest level spacing: {gap:.2e} eV")

    if w == 3:
        print("  energies above lowest level, eV:")
        for tj in sorted(by_j):
            values = [np.mean(energies[g]) - energies[0]
                      for g in groups if len(g) == tj + 1]
            print(f"    J={tj}/2:", *[f"{value:.4f}" for value in values])

        # Determinants need not themselves have a definite J
        off_diagonal = j2 - np.diag(np.diag(j2))
        definite = sum(
            sum(2 * orbitals[i][2] + orbitals[i][3] for i in det) == 1
            and np.max(np.abs(off_diagonal[:, column])) < 1e-10
            for column, det in enumerate(dets))
        assert definite < counts[1] / 2
        print(f"  M_J=1/2 determinants with definite J: {definite}")

        # Without spin-orbit coupling two different terms share one energy
        mixed = np.linalg.eigvalsh(l2 + 0.01 * s2)
        l_square = np.rint(mixed)
        s_square = 100 * (mixed - l_square)
        sizes = np.sqrt(1 + 4 * l_square) * np.sqrt(1 + 4 * s_square)
        terms = int(np.rint(np.sum(1 / sizes)))
        bare_energies, bare_vectors = np.linalg.eigh(coulomb)
        bare_groups = energy_groups(bare_energies)
        shared = []
        for group in bare_groups:
            basis = bare_vectors[:, group]
            l_values = np.linalg.eigvalsh(basis.T @ l2 @ basis)
            l_set = {int(np.rint((np.sqrt(1 + 4 * max(x, 0)) - 1) / 2))
                     for x in l_values}
            spins = np.linalg.eigvalsh(basis.T @ s2 @ basis)
            if len(l_set) > 1:
                assert np.allclose(spins, 0.75, atol=1e-6)
                shared.append(sorted(l_set))
        assert shared == [[1, 5]] and len(bare_groups) == terms - 1
        print(f"  zeta=0: {terms} LS terms, {len(bare_groups)} distinct energies")
        print("  doublets sharing an energy have L =", *shared[0])

print("every check passed")
```

Running it gives:

```
Configuration: determinants, levels (from J^2)
  s p: 12, 4
  p^2: 15, 5
  p^3: 20, 5
  p p' (two shells): 36, 10
  p d: 60, 12
  d^2 s p: 540, 90
  f^3: 364, 41
  d^10: 1, 1
Same-spin d electrons: subsets with M_L = -3,...,3
  k=0: 0 0 0 1 0 0 0
  k=1: 0 1 1 1 1 1 0
  k=2: 1 1 2 2 2 1 1
  k=3: 1 1 2 2 2 1 1
  k=4: 0 1 1 1 1 1 0
  k=5: 0 0 0 1 0 0 0
Model: F2 = 10.0 eV, F4 = 6.5 eV, zeta = 0.1 eV
d^3: 120 determinants
  with M_J = 0.5: 19
  parts, M_S falling: 2 8 8 1
  distinct energies: 19
  levels by J: 0.5:2, 1.5:5, 2.5:5, 3.5:3, 4.5:3, 5.5:1
  smallest level spacing: 3.78e-03 eV
  energies above lowest level, eV:
    J=1/2: 2.0674 2.8882
    J=3/2: 0.0000 2.0864 2.8659 3.2672 7.6535
    J=5/2: 0.0910 2.2121 3.2590 4.9174 7.5992
    J=7/2: 0.2103 2.2083 4.8705
    J=9/2: 0.3518 2.3097 2.9219
    J=11/2: 2.9855
  M_J=1/2 determinants with definite J: 0
  zeta=0: 8 LS terms, 7 distinct energies
  doublets sharing an energy have L = 1 5
d^4: 210 determinants
  with M_J = 0.0: 34
  parts, M_S falling: 1 8 16 8 1
  distinct energies: 34
  levels by J: 0:5, 1:4, 2:8, 3:6, 4:7, 5:2, 6:2
  smallest level spacing: 5.89e-03 eV
d^5: 252 determinants
  with M_J = 0.5: 37
  parts, M_S falling: 0 4 16 14 3 0
  distinct energies: 37
  levels by J: 0.5:4, 1.5:7, 2.5:10, 3.5:7, 4.5:5, 5.5:3, 6.5:1
  smallest level spacing: 2.73e-03 eV
every check passed
```
